# Occupied Rows of Exchange: occ-RI-K and Adaptively Compressed Exchange: a numerical check

```python
# occ-RI-K and adaptively compressed exchange (ACE), tested on triplet O2.
# Per spin: S overlap, C=(Co,Cv) orthonormal MOs, D=Co Co^T, K_mn=sum (ml|ns) D_ls,
# F = h+J+Vxc-cx*K, W = Co^T K (occupied rows), A = K_oo, B = K_vo, V_PQ=(P|Q).
# Under test: energy, gradient dE/dkappa_ai = 2 F_ai and error FDS-SDF need only W;
#   W_in = sum_jQ d^Q_ij (Q|jn), d = V^-1 (P|ij);
#   K_occ = S Co W + W^T Co^T S - S Co A Co^T S (vv block 0), K_ace = W^T A^-1 W;
#   same SCF fixed point and occupied levels; virtual levels full <= ace <= occ;
#   steps and second derivatives do depend on K_vv.
# References: four-index RI integrals contracted by pyscf, finite differences, pyscf SCF.
import numpy as np
import scipy.linalg as sla
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, df, ao2mo

scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
bond = 1.21
mol = gto.M(atom=f'O 0 0 0; O 0 0 {bond}', basis='cc-pvtz', spin=2, verbose=0)
aux = df.addons.make_auxmol(mol, 'cc-pvtz-jkfit')
N, X, nocc = mol.nao, aux.nao, mol.nelec
S = mol.intor('int1e_ovlp')
h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
def three(name):
    return np.ascontiguousarray(df.incore.aux_e2(mol, aux, name, aosym='s1').reshape(N, N, X).transpose(2, 0, 1))
T = three('int3c2e')
L = np.linalg.cholesky(aux.intor('int2c2e'))
low = np.tril_indices(N)
Bp = sla.solve_triangular(L, T[:, low[0], low[1]], lower=True)
eri_ri = ao2mo.restore(8, Bp.T @ Bp, N)
s, U = np.linalg.eigh(S)
Sm = U @ np.diag(s**-0.5) @ U.T
schemes = ('full', 'ace', 'occ')
occ = lambda C: [C[k][:, :nocc[k]] for k in (0, 1)]
dens = lambda C: np.array([c @ c.T for c in occ(C)])

def occ_rows(Co):
    H = Co.T @ T
    d = sla.cho_solve((L, True), (H @ Co).reshape(X, -1)).reshape(X, Co.shape[1], -1)
    return np.einsum('Pij,Pjn->in', d, H)

def exchange(Co, scheme):
    if scheme == 'full':
        Y = sla.solve_triangular(L, (Co.T @ T).reshape(X, -1), lower=True).reshape(-1, N)
        return Y.T @ Y
    W = occ_rows(Co)
    A, SC = W @ Co, S @ Co
    if scheme == 'ace':
        return W.T @ np.linalg.solve(A, W)
    return SC @ W + W.T @ SC.T - SC @ A @ SC.T

ni = dft.numint.NumInt()
grids = dft.gen_grid.Grids(mol)
grids.level = 1
grids.build()

def fock(C, scheme, xc=None):
    D = dens(C)
    Dt = D[0] + D[1]
    Tm = T.reshape(X, -1)
    J = (sla.cho_solve((L, True), Tm @ Dt.ravel()) @ Tm).reshape(N, N)
    cx, exc, vxc = 1.0, 0.0, np.zeros((2, N, N))
    if xc:
        cx = ni.hybrid_coeff(xc)
        _, exc, vxc = ni.nr_uks(mol, grids, xc, D)
    K = [exchange(c, scheme) for c in occ(C)]
    trA = sum(np.trace(c.T @ k @ c) for c, k in zip(occ(C), K))
    E = np.sum((h + 0.5 * J) * Dt) - 0.5 * cx * trA + exc + mol.energy_nuc()
    return E, np.array([h + J + vxc[k] - cx * K[k] for k in (0, 1)])

def reference(C):  # UHF energy, Fock and K from four-index RI integrals
    D = dens(C)
    J, K = scf.hf.dot_eri_dm(eri_ri, D, hermi=1)
    F = h + J[0] + J[1] - K
    return 0.5 * np.sum((h + F) * D) + mol.energy_nuc(), F, K

def error(F, C):
    return np.array([Sm @ (f @ d @ S - S @ d @ f) @ Sm for f, d in zip(F, dens(C))])

def run_scf(C, scheme, xc=None):
    Fs, es, hist = [], [], []
    for it in range(1, 101):
        E, F = fock(C, scheme, xc)
        e = error(F, C)
        hist.append(E)
        if abs(e).max() < 1e-8:
            return E, C, [sla.eigh(f, S)[0] for f in F], it, hist
        Fs, es = (Fs + [F])[-8:], (es + [e.ravel()])[-8:]
        G = np.array(es) @ np.array(es).T
        dg = np.sqrt(np.diag(G))
        c = np.linalg.pinv(G / np.outer(dg, dg), rcond=1e-14, hermitian=True) @ (1 / dg) / dg
        C = [sla.eigh(f, S)[1] for f in np.tensordot(c / c.sum(), np.array(Fs), 1)]
    raise RuntimeError('SCF not converged')

def rotate(C, kvo, t):
    out = []
    for k in (0, 1):
        z = np.zeros((N, N))
        z[nocc[k]:, :nocc[k]] = kvo[k]
        out.append(C[k] @ sla.expm(t * (z - z.T)))
    return out

def direction():
    kv = [rng.normal(size=(N - n, n)) for n in nocc]
    nrm = np.sqrt(sum(np.sum(k * k) for k in kv))
    return [k / nrm for k in kv]

print(f'O2 triplet R = {bond} angstrom, N = {N}, X = {X}, o = {nocc[0]} (alpha), {nocc[1]} (beta)')
dm0 = scf.hf.init_guess_by_minao(mol)
J0, K0 = scf.hf.dot_eri_dm(eri_ri, dm0, hermi=1)
C0 = [sla.eigh(h + J0 - 0.5 * K0, S)[1]] * 2

# an unconverged point without spatial symmetry
Ct = rotate(C0, direction(), 0.3)
Er, Fr, Kr = reference(Ct)
dev = max(abs(occ_rows(c) - c.T @ k).max() for c, k in zip(occ(Ct), Kr))
assert dev < 1e-8
print(f'test point: E = {Er:.8f} Eh, max |W - Co^T K| = {dev:.1e} Eh')
er = error(Fr, Ct)
print(f'test point: norm of DIIS error = {np.linalg.norm(er):.6f} Eh')
for sc in schemes:
    E, F = fock(Ct, sc)
    de, dF = abs(error(F, Ct) - er).max(), abs(Sm @ (F - Fr) @ Sm).max()
    assert abs(E - Er) < 1e-9 and de < 1e-8 and (dF > 1e-2) == (sc != 'full')
    print(f'  {sc}: |dE| = {abs(E-Er):.1e}, max|d error| = {de:.1e}, max|dF| = {dF:.1e} Eh')
Focc = fock(Ct, 'occ')[1]
for k in (0, 1):
    n, d = nocc[k], dens(Ct)[k]
    em = Ct[k].T @ (Fr[k] @ d @ S - S @ d @ Fr[k]) @ Ct[k]
    fm = Ct[k].T @ Focc[k] @ Ct[k]
    assert abs(em[n:, :n] - fm[n:, :n]).max() < 1e-8 and abs(em[:n, n:] + fm[:n, n:]).max() < 1e-8
    assert abs(em[:n, :n]).max() < 1e-9 and abs(em[n:, n:]).max() < 1e-9
for trial in range(3):
    kv, t = direction(), 1e-3
    f = lambda x: reference(rotate(Ct, kv, x))[0]
    fd = (8 * (f(t) - f(-t)) - f(2 * t) + f(-2 * t)) / (12 * t)
    an = sum(2 * np.sum(kv[k] * (Ct[k].T @ Focc[k] @ Ct[k])[nocc[k]:, :nocc[k]]) for k in (0, 1))
    assert abs(fd - an) < 1e-7
    print(f'  directional gradient: finite difference {fd:.8f}, occ rows {an:.8f} Eh/rad')

# matrix structure, alpha spin, orthonormal MO basis
o, Co = nocc[0], occ(Ct)[0]
Km = {sc: Ct[0].T @ exchange(Co, sc) @ Ct[0] for sc in schemes}
Kd = Ct[0].T @ Kr[0] @ Ct[0]
Q = np.linalg.qr(rng.normal(size=(o, o)))[0]
for sc in ('ace', 'occ'):
    assert abs(exchange(Co @ Q, sc) - exchange(Co, sc)).max() < 1e-8
    assert abs(Km[sc][:o] - Kd[:o]).max() < 1e-8
assert abs(Km['occ'][o:, o:]).max() < 1e-9
assert abs(Km['ace'][o:, o:] - Kd[o:, :o] @ np.linalg.solve(Kd[:o, :o], Kd[:o, o:])).max() < 1e-8
ev = lambda M: np.linalg.eigvalsh(0.5 * (M + M.T))
inertia = lambda M: (int((ev(M) > 1e-8).sum()), int((ev(M) < -1e-8).sum()))
rankB = int((np.linalg.svd(Kd[o:, :o])[1] > 1e-6).sum())
assert ev(Kd[:o, :o])[0] > 0 and inertia(Km['ace']) == (o, 0) and inertia(Km['occ']) == (o, rankB)
schur = ev((Kd - Km['ace'])[o:, o:])
part = ev(Km['occ'] + 0.9 * (Km['ace'] - Km['occ']))[0]
assert schur[0] > -1e-9 and part < -1e-6
print(f'alpha: lowest eig A = {ev(Kd[:o,:o])[0]:.5f} Eh, rank B = {rankB}')
print(f'  (n+, n-): full {inertia(Kd)}, ace {inertia(Km["ace"])}, occ {inertia(Km["occ"])}')
print(f'  eig K-K_ace (vv): {schur[0]:.2e} to {schur[-1]:.5f} Eh; lowest eig K_occ {ev(Km["occ"])[0]:.5f} Eh')
print(f'  lowest eig with 0.9 of the ACE vv block: {part:.2e} Eh')
print('  Frobenius norm: ' + ', '.join(f'{sc} {np.linalg.norm(Km[sc]):.4f}' for sc in schemes) + ' Eh')

# metric of the one-sided fit
eri = mol.intor('int2e', aosym='s8')
exact = np.diag(ao2mo.incore.full(eri, Co, compact=False))
b = (Co.T @ T @ Co).reshape(X, -1)
gap_pair = exact - np.sum(b * sla.cho_solve((L, True), b), axis=0)
assert gap_pair.min() > -1e-10
do = np.linalg.solve(aux.intor('int1e_ovlp'), (Co.T @ three('int3c1e') @ Co).reshape(X, -1))
Ao = np.einsum('Pik,Pkj->ij', do.reshape(X, o, o), b.reshape(X, o, o))
Ac = occ_rows(Co) @ Co
assert abs(Ac - Ac.T).max() < 1e-9 and abs(Ao - Ao.T).max() > 1e-6
print(f'  exact E_K(alpha) = {-0.5*exact.sum():.6f} Eh')
print(f'  fit error of E_K: Coulomb {0.5*gap_pair.sum():.2e}, overlap {0.5*(exact.sum()-np.trace(Ao)):.2e} Eh')
print(f'  max |A-A^T|: Coulomb {abs(Ac-Ac.T).max():.1e}, overlap {abs(Ao-Ao.T).max():.1e} Eh')

# self-consistent solutions
def pyscf_run(mf):
    mf._eri, mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = eri_ri, 1e-11, 1e-7, 100
    mf.kernel(dm0=dens(C0))
    assert mf.converged
    return mf
ref = pyscf_run(scf.UHF(mol))
res = {sc: run_scf(C0, sc) for sc in schemes}
print(f'UHF reference energy = {ref.e_tot:.8f} Eh')
for sc in schemes:
    E, C, eps, it, hist = res[sc]
    assert abs(E - ref.e_tot) < 1e-9 and abs(dens(C) - ref.make_rdm1()).max() < 1e-5
    for k in (0, 1):
        assert abs(eps[k][:nocc[k]] - ref.mo_energy[k][:nocc[k]]).max() < 1e-6
    print(f'  {sc}: E = {E:.8f} Eh, {it} builds, E after step 1 = {hist[1]:.6f} Eh')
assert abs(res['occ'][4][1] - res['full'][4][1]) > 1e-5
for k, name in enumerate(('alpha', 'beta')):
    n, e = nocc[k], [res[sc][2][k] for sc in schemes]
    assert (e[1] - e[0]).min() > -1e-6 and (e[2] - e[1]).min() > -1e-6 and e[2][n] - e[0][n] > 1e-2
    print(f'  {name} HOMO {e[2][n-1]:.5f} Eh; LUMO full/ace/occ {e[0][n]:.5f} {e[1][n]:.5f} {e[2][n]:.5f} Eh')
    print(f'  {name} gap full/ace/occ ' + ' '.join(f'{(x[n]-x[n-1])*EV:.3f}' for x in e) + ' eV')
    back = sla.eigh(fock(res['occ'][1], 'full')[1][k], S)[0]
    assert abs(back - ref.mo_energy[k]).max() < 1e-6
ks = dft.UKS(mol)
ks.xc, ks.grids, ks.small_rho_cutoff = 'pbe0', grids, 0
ks = pyscf_run(ks)
E, C, eps, it, _ = run_scf(C0, 'occ', 'pbe0')
nb = nocc[1]
assert abs(E - ks.e_tot) < 1e-8
for k in (0, 1):
    assert abs(eps[k][:nocc[k]] - ks.mo_energy[k][:nocc[k]]).max() < 1e-6
ea = sla.eigh(fock(C, 'ace', 'pbe0')[1][1], S)[0]
assert (ea - ks.mo_energy[1]).min() > -1e-6 and (eps[1] - ea).min() > -1e-6
print(f'PBE0 (cx = {ni.hybrid_coeff("pbe0")}, {grids.weights.size} points): ref {ks.e_tot:.8f}, occ {E:.8f} Eh, {it} builds')
print(f'  beta HOMO {eps[1][nb-1]:.5f}; LUMO full/ace/occ {ks.mo_energy[1][nb]:.5f} {ea[nb]:.5f} {eps[1][nb]:.5f} Eh')

# one diagonalization step near the UHF solution, beta spin
Cc = [ref.mo_coeff[0], ref.mo_coeff[1]]
Cn = rotate(Cc, direction(), 1e-3)
gain = []
for sc in schemes:
    Fm = Cn[1].T @ fock(Cn, sc)[1][1] @ Cn[1]
    Uv = np.linalg.eigh(Fm)[1]
    x = Uv[nb:, :nb] @ np.linalg.inv(Uv[:nb, :nb])
    xs = sla.solve_sylvester(Fm[nb:, nb:], -Fm[:nb, :nb], -Fm[nb:, :nb])
    assert np.linalg.norm(x - xs) < 1e-4 * np.linalg.norm(x)  # neglected term is quadratic in x
    gain.append(-2 * np.sum(x * Fm[nb:, :nb]))
    print(f'step {sc}: |x| = {np.linalg.norm(x):.4e} rad, first-order lowering {gain[-1]:.4e} Eh')
assert gain[0] > gain[1] > gain[2] > 0

# second derivative for the beta HOMO-LUMO rotation
kv = [np.zeros((N - n, n)) for n in nocc]
kv[1][0, -1] = 1.0
t = 1e-3
f = lambda x: reference(rotate(Cc, kv, x))[0]
fd2 = (f(t) - 2 * f(0) + f(-t)) / t**2
ci, ca = Cc[1][:, nb - 1], Cc[1][:, nb]
fit = lambda p, q: sla.solve_triangular(L, T @ q @ p, lower=True)
aiai, aaii = fit(ca, ci) @ fit(ca, ci), fit(ca, ca) @ fit(ci, ci)
hess = {}
for sc in schemes:
    F = fock(Cc, sc)[1][1]
    hess[sc] = 2 * (ca @ F @ ca - ci @ F @ ci + aiai - aaii)
Kaa = ca @ reference(Cc)[2][1] @ ca
assert abs(hess['full'] - fd2) < 1e-5 and abs(hess['occ'] - fd2 - 2 * Kaa) < 1e-5
print(f'(ai|ai) = {aiai:.6f}, (aa|ii) = {aaii:.6f}, K_aa = {Kaa:.6f} Eh')
print(f'E" finite difference {fd2:.5f}; full/ace/occ ' + ' '.join(f'{hess[sc]:.5f}' for sc in schemes) + ' Eh/rad^2')

shared = o * N * N * X
std = o * N * X * X // 2 + o * X * N * (N + 1) // 2
new = 2 * o * o * N * X + o * (o + 1) * X * X // 2
print(f'alpha multiply-adds (1e6): shared {shared/1e6:.2f}, standard extra {std/1e6:.2f}, occ extra {new/1e6:.2f}')
print(f'  ratio extra {std/new:.2f}, ratio total {(shared+std)/(shared+new):.2f}')
print('every check passed')
```

Running it gives:

```
O2 triplet R = 1.21 angstrom, N = 60, X = 158, o = 9 (alpha), 7 (beta)
test point: E = -148.75480735 Eh, max |W - Co^T K| = 8.0e-15 Eh
test point: norm of DIIS error = 5.662646 Eh
  full: |dE| = 5.7e-14, max|d error| = 6.9e-14, max|dF| = 7.9e-13 Eh
  ace: |dE| = 5.7e-14, max|d error| = 1.0e-13, max|dF| = 3.8e-01 Eh
  occ: |dE| = 2.8e-14, max|d error| = 7.5e-14, max|dF| = 5.2e-01 Eh
  directional gradient: finite difference 0.44278487, occ rows 0.44278487 Eh/rad
  directional gradient: finite difference 0.21427931, occ rows 0.21427931 Eh/rad
  directional gradient: finite difference 0.04403358, occ rows 0.04403358 Eh/rad
alpha: lowest eig A = 1.01567 Eh, rank B = 9
  (n+, n-): full (60, 0), ace (9, 0), occ (9, 9)
  eig K-K_ace (vv): 1.05e-02 to 0.63492 Eh; lowest eig K_occ -0.25648 Eh
  lowest eig with 0.9 of the ACE vv block: -2.55e-02 Eh
  Frobenius norm: full 8.1544, ace 7.9143, occ 7.9024 Eh
  exact E_K(alpha) = -8.758583 Eh
  fit error of E_K: Coulomb 2.19e-04, overlap -2.47e-03 Eh
  max |A-A^T|: Coulomb 2.2e-15, overlap 2.7e-04 Eh
UHF reference energy = -149.67464437 Eh
  full: E = -149.67464437 Eh, 11 builds, E after step 1 = -149.667173 Eh
  ace: E = -149.67464437 Eh, 12 builds, E after step 1 = -149.666926 Eh
  occ: E = -149.67464437 Eh, 12 builds, E after step 1 = -149.666707 Eh
  alpha HOMO -0.55535 Eh; LUMO full/ace/occ 0.37443 0.52576 0.54873 Eh
  alpha gap full/ace/occ 25.301 29.419 30.044 eV
  beta HOMO -0.57382 Eh; LUMO full/ace/occ 0.10842 0.42913 0.42913 Eh
  beta gap full/ace/occ 18.565 27.292 27.292 eV
PBE0 (cx = 0.25, 10360 points): ref -150.22645842, occ -150.22645842 Eh, 10 builds
  beta HOMO -0.47216; LUMO full/ace/occ -0.10117 0.00250 0.00250 Eh
step full: |x| = 6.0333e-04 rad, first-order lowering 7.7016e-06 Eh
step ace: |x| = 5.8351e-04 rad, first-order lowering 7.5882e-06 Eh
step occ: |x| = 5.8180e-04 rad, first-order lowering 7.5801e-06 Eh
(ai|ai) = 0.015419, (aa|ii) = 0.500612, K_aa = 0.371593 Eh
E" finite difference 0.39409; full/ace/occ 0.39409 1.13728 1.13728 Eh/rad^2
alpha multiply-adds (1e6): shared 5.12, standard extra 9.34, occ extra 2.66
  ratio extra 3.51, ratio total 1.86
every check passed
```
